**Worked problem: Rabi splitting of a CdTe microcavity from the transfer matrix**

**Problem**

Three thin CdTe quantum wells lie in the spacer of a planar cavity between two identical Bragg mirrors. Light propagates along the growth axis z. The wells are at z = −d, 0 and +d, with d = 15 nm and z = 0 at the cavity centre. Each mirror has N = 20 pairs of quarter-wave layers, with CdMgTe (index n_L) next to the spacer and CdMnTe (index n_H) behind it. The spacer is one wavelength thick, L = λ₀/n, and the medium outside each mirror has the spacer index n.

The data are as follows.

- Background index: n = √ε∞, with the CdTe value ε∞ = 7.2 (300 K, compiled by Rakita 2019). The model assigns this index to the spacer, without loss or dispersion.
- Mirror indices: n_L = 2.3 and n_H = 2.65, both assumed.
- Exciton energy: ħω₀ = 1.65 eV, assumed. The cavity and the mirror centre are tuned to it, ω_c = ω₀.
- Radiative rate of one well: ħΓ₀ = 0.1 meV, assumed.
- Nonradiative damping of the exciton: ħγ = 0.5 meV, assumed.

Fields vary as exp(−iωt). The rates Γ₀, γ and γ_c are decay rates of amplitudes, so a Lorentzian line with amplitude decay rate γ has the full width 2γ. Each well is a sheet of zero thickness with the amplitude coefficients

r_w = iΓ₀/[ω₀ − ω − i(γ + Γ₀)], t_w = 1 + r_w.

(a) Find the mirror reflectivity R and the penetration length L_DBR.
(b) Derive the equation for the coupled modes and find the coupling V.
(c) Find the polariton energies, their damping and the splitting.
(d) What coupling would follow if the mirror penetration were left out?

**Solution**

**(a) The mirror**

Let k₀ = ω/c and define the admittance Y = E′/(ik₀E), which equals n for a wave travelling to the right in a medium of index n. Continuity of E and E′ carries the admittance Y behind a layer of index n_j and phase thickness δ to its front:

Y_front = n_j (Y cos δ − i n_j sin δ)/(n_j cos δ − i Y sin δ).

At ω_c every mirror layer has δ = π/2, so Y_front = n_j²/Y. Starting from Y = n outside the mirror, N pairs give

Y = qn, q = (n_L/n_H)^(2N).

The reflection coefficient seen from the spacer is r_B = (n − Y)/(n + Y). Hence

√R = (1 − q)/(1 + q).

It is positive, so the field has an antinode at the mirror face. With the data, q = 0.00346 and √R = 0.9931, which gives R = 0.9862.

The phase of r_B follows from a small detuning, δ = π/2 + ε with ε = (π/2)(ω − ω_c)/ω_c. Take the limit of many pairs, where Y = iη with η proportional to ε. To first order in ε, the high-index layer transforms this into

Y₁ = n_H²/[i(η − n_H ε)],

and the low-index layer in front of it gives

Y₂ = i[(n_L²/n_H²)(η − n_H ε) − n_L ε].

Adding a pair to an unlimited stack leaves its admittance unchanged, so Y₂ = iη and

η = −ε n_L n_H/(n_H − n_L).

The phase of r_B is −2η/n to first order. Writing it as nL_DBR(ω − ω_c)/c defines the penetration length:

L_DBR = λ₀ n_L n_H/[2n²(n_H − n_L)].

Reversing the sign of ε turns Y into its complex conjugate. The modulus of r_B is therefore even in ω − ω_c and has no first-order change. For the mirror with N pairs we use

r_B = √R exp[i n L_DBR (ω − ω_c)/c].

The numbers are

λ₀ = hc/(ħω₀) = 751 nm,
n = 2.68,
L = λ₀/n = 280 nm,
L_DBR = 909 nm,
L_eff = L + L_DBR = 1190 nm.

**(b) The coupled modes**

*One well as a boundary condition.* Put D = ω₀ − ω − iγ. For a wave incident on a well, E is continuous and equals t_w at the sheet, while E′ jumps by 2ikr_w, with k = nω/c. Since r_w/t_w = iΓ₀/D,

E′(z_j + 0) − E′(z_j − 0) = −2k(Γ₀/D) E(z_j).

*Phase shift of an even mode.* The structure is symmetric, and the mode of interest is even in z. To the right of the centre write E ∝ cos(kz + χ), so that E′/(kE) = −tan(kz + χ). A well at z_j > 0 raises tan(kz_j + χ) by 2Γ₀/D. To first order in Γ₀/D, χ grows by 2(Γ₀/D)cos²(kz_j).

At the central well, symmetry divides the jump equally between the two sides, which gives tan χ = Γ₀/D. A pair of wells at ±z_j thus contributes twice as much as one well weighted by cos²(kz_j). Beyond all the wells, to first order in Γ₀/D,

tan χ = N_eff Γ₀/D, N_eff = Σ_j cos²(k_c z_j), k_c = 2π/L,

where the sum runs over all wells.

*Mode condition.* At z = L/2 the left-going part of the cosine must equal r_B times the right-going part:

r_B exp[i(kL + 2χ)] = 1.

Here kL = 2π + nL(ω − ω_c)/c. The spacer and mirror phases add to

φ = nL_eff(ω − ω_c)/c.

With S = N_eff Γ₀/D and exp(2iχ) = (1 + iS)/(1 − iS), the condition becomes

√R e^(iφ) (1 + iS)/(1 − iS) = 1,

or, after rearrangement,

√R e^(iφ) − 1 = −iS(√R e^(iφ) + 1).

*Expansion near resonance.* For small φ, keep the left side to first order and the bracket on the right to zeroth order:

i√R [φ + i(1 − √R)/√R] = −iS(1 + √R).

Insert φ and S, multiply by D and use D = −(ω − ω₀ + iγ). The result is

**(ω − ω₀ + iγ)(ω − ω_c + iγ_c) = V²,**

with

**V² = [(1 + √R)/√R] cΓ₀N_eff/(nL_eff),**
**γ_c = [(1 − √R)/√R] c/(nL_eff).**

The radiative rate Γ₀ enters through V, while the damping in the exciton bracket is γ. At fixed cavity parameters, V grows as the square root of the field-weighted number of wells.

*Numbers.* The common energy scale is

ħc/(nL_eff) = (197 eV nm)/(2.68 × 1190 nm) = 61.9 meV.

For one well at the antinode, N_eff = 1 and

(ħV₁)² = 2.01 × (61.9 meV) × (0.1 meV) = 12.4 meV²,
ħV₁ = 3.52 meV.

For the three wells, k_c d = 0.337 rad, so

N_eff = 1 + 2cos²(k_c d) = 2.78,
ħV = √N_eff ħV₁ = 5.88 meV.

The two expansion parameters can now be checked. At a detuning equal to V, φ = 0.0950 and Γ₀/V = 0.0170. Both are below 3/20, in line with the premises of small phase and weak single-well response.

**(c) Polariton energies and splitting**

The cavity damping is

ħγ_c = 0.00695 × (61.9 meV) = 0.430 meV.

For ω₀ = ω_c the mode equation is quadratic in ω − ω₀, with the solutions

ω± = ω₀ − i(γ + γ_c)/2 ± √[V² − (γ − γ_c)²/4].

The square root is real because V exceeds |γ − γ_c|/2. The real parts are

ħω₊ = 1.6559 eV,
ħω₋ = 1.6441 eV,

and their separation is

ħΩ = 2√[(ħV)² − (ħγ − ħγ_c)²/4] = **11.8 meV**.

Both modes have the amplitude damping ħ(γ + γ_c)/2 = 0.465 meV. Their full width, 0.930 meV, is smaller than the splitting, so the two polaritons are resolved.

*Check with the full transfer matrix.* Carry the vector (E, E′/k₀) through the structure. A layer of index n_j has the matrix

[[cos δ, sin δ/n_j], [−n_j sin δ, cos δ]],

and, with k/k₀ = n, a well has the matrix

[[1, 0], [−2nΓ₀/D, 1]].

Multiplying the matrices of both mirrors, the spacer sections and the three wells gives the transmission without expanding the mirror phase or the well response. Its two maxima lie 11.8 meV apart, which agrees with the splitting above to within one part in fifty.

**(d) Leaving out the penetration**

Setting L_DBR = 0 replaces L_eff by L. The coupling would then be

ħV′ = ħV √(L_eff/L) = (5.88 meV) × 2.06 = 12.1 meV.

The cavity damping would rise by the larger factor L_eff/L = 4.24. The phase stored in the mirrors therefore lowers both quantities: V as 1/√L_eff and γ_c as 1/L_eff.

**Result:** with mirror penetration included, the model cavity has ħV = 5.88 meV and a polariton splitting of 11.8 meV.